Correcting the apparent tunnelling gap of n-GaAs for tip-induced band bending

For n-type GaAs with a band gap of 1.42 eV, the model below places the two band-edge thresholds of tunnelling spectroscopy at sample biases of 0.390 V and −1.775 V. If the current set in only at these band-edge thresholds, their separation would be read as a gap of 2.17 eV; tunnelling through the bent layer and a finite tip radius, sized below, make a measured separation considerably smaller. The extra 0.75 eV is electrostatic: part of the bias falls inside the semiconductor, and the surface bands move while the bias is swept.

**Model and sign conventions**

A planar metal tip of work function Φ faces the semiconductor across a vacuum gap d. The sample has electron affinity χ, band gap E_g, relative permittivity ε_r and fully ionized donors of density N_D. Its surface carries no charge. Electrons are in equilibrium with the bulk, so the tunnelling current is assumed too small to disturb them.

Energies are in eV from the bulk sample Fermi level. V is the bias of the sample relative to the tip. A positive V lowers the electron energies of the sample relative to the tip, so the tip Fermi level lies at energy V (volts and eV share numerical values). E_C and E_V = E_C − E_g are the bulk band edges.

The coordinate z points into the sample from its surface at z = 0. The band bending w(z) is the upward shift of the electron energy, with w(∞) = 0. Its surface value is w_s, and S = −w'(0).

The electrostatic potential obeys φ'' = −e(N_D − n + g p)/(ε0 ε_r), and w = −φ in these units. Hence

w'' = C N(w), N = N_D − n + g p, C = K/ε_r, K = e/ε0 = 18.095 V nm.

Here g = 1 keeps holes in equilibrium with the bulk, and g = 0 describes holes that are absent because they are not generated fast enough or are removed by the tip. The densities are

n = N_c F_1/2(η − w/kT), η = −E_C/kT,
p = N_v F_1/2((E_V + w)/kT),
F_j(η) = [1/Γ(j+1)] ∫_0^∞ x^j dx/(1 + e^(x−η)).

N_c = 2(m kT/2πħ²)^(3/2) for conduction mass m; N_v has the same form with the hole density-of-states mass. Bulk neutrality, N_c F_1/2(η) = N_D, fixes E_C. Bulk holes are dropped because their density carries a factor of about exp(−1.46/0.0259).

**The first integral**

Multiplying the Poisson equation by w' makes both sides derivatives:

d/dz (w'²/2) = C N(w) w' = d/dz [C ∫_0^w N(u) du].

Both w and w' vanish deep in the bulk, so the integration constant is zero:

w'² = 2C ∫_0^w N(u) du.

To do the integral, note that the Fermi factor f = 1/(1 + e^(x−η)) satisfies ∂f/∂η = −∂f/∂x. Integration by parts then gives dF_3/2/dη = F_1/2, and therefore

∫_0^w n du = −kT N_c [F_3/2(η − w/kT) − F_3/2(η)].

The hole integral has the opposite sign in its argument. At the surface,

S² = 2C { N_D w_s + kT N_c [F_3/2(η − w_s/kT) − F_3/2(η)]
 + g kT N_v [F_3/2((E_V + w_s)/kT) − F_3/2(E_V/kT)] }.

As w rises, n falls and p rises, so N(w) increases through zero at w = 0 and has the sign of w. The integral is then positive for either sign of w, and w' cannot vanish before w does. The profile decays monotonically, so S has the sign of w_s.

**From surface field to bias**

Just outside the sample, the vacuum level is at E_C + w_s + χ. At the tip it is at V + Φ. The difference, tip minus sample, is

ΔU = V + Φ − E_C − χ − w_s.

The vacuum energy has slope −ΔU/d along z. With no surface charge the normal displacement is continuous, so ε_r w'(0) = −ΔU/d, or ε_r d S = ΔU. Solving for V gives

V = V_fb + w_s + ε_r d S(w_s), V_fb = E_C + χ − Φ.

The nonlinear boundary-value problem is now an explicit formula for bias as a function of bending. Differentiating S² = 2C∫N gives dS/dw_s = C N/S, which is positive because N and S share a sign. Thus

dV/dw_s = 1 + ε_r d C N/S > 0,

and each bias has one bending on a given hole branch.

Near flat band both N and S vanish. Write N ≈ N'(0) w; then S² ≈ C N'(0) w_s², so S ≈ w_s/λ with

λ^(−2) = C N_c F_−1/2(η)/kT (hole-free),
dw_s/dV = 1/(1 + ε_r d/λ).

**Thresholds and the correction**

A threshold here means that the tip Fermi level meets a surface band edge. For the conduction band, V = E_C + w_C. Substitution in ΔU cancels both E_C and w_C:

ε_r d S(w_C) = Φ − χ.

For the valence band, V = E_C − E_g + w_V, so

ε_r d S(w_V) = Φ − χ − E_g.

The threshold fields do not depend on doping; the bendings that produce them do. Subtracting the two biases gives

V_C − V_V = E_g + w_C − w_V.

The two field conditions differ by S(w_C) − S(w_V) = E_g/(ε_r d) > 0. Since S increases with w, w_C exceeds w_V. Within this model the apparent gap is therefore larger than E_g for any work function. At fixed Φ and doping, the widening vanishes as d → ∞, because both threshold fields vanish.

Given measured thresholds, the correction is

E_g = V_C − V_V − [w_s(V_C) − w_s(V_V)].

With g = 0 the map w_s(V) does not contain E_g, so no iteration on the unknown gap is needed. With g = 1 it does, through E_V, and the correction must be iterated if holes matter at either threshold.

The conduction threshold also supplies a consistency residual,

r = V_C − E_C − w_s(V_C).

It vanishes for correct inputs, but a zero does not prove them correct. The conduction condition contains Φ and d only as (Φ − χ)/d, so a compensating pair of errors leaves r = 0. In the worked example below, assuming d = 0.8 nm and Φ = 4.414 eV gives r = 0 but a gap of 1.350 eV instead of 1.420 eV.

**Pseudocode**

```
input T, eps_r, m, N_D, chi, Phi, d, V_C, V_V
eta   = root of N_c*F(1/2, eta) - N_D
E_C   = -kT*eta
V_fb  = E_C + chi - Phi

function S(w):                     # hole-free branch
  if |w|/kT is very small: return w/lambda
  q = N_D*w + kT*N_c*(F(3/2, eta-w/kT) - F(3/2, eta))
  return sign(w)*sqrt(2*C*q)

function bending(V):
  bracket the root of V_fb + w + eps_r*d*S(w) - V
  return the root w

w_C = bending(V_C);  w_V = bending(V_V)
E_g = V_C - V_V - (w_C - w_V)
r   = V_C - E_C - w_C
reject or refit if |r| exceeds the input uncertainty
check E_C - E_g + w_C: if near or above 0, holes matter
```

**Cost and numerical stability**

With Q quadrature nodes, one evaluation of S costs O(Q). Bisection needs about log2(bracket/tolerance) evaluations per bias. For many spectra, tabulate V on M values of w once, at cost O(MQ), and interpolate the inverse; monotonicity makes the table single-valued.

The Fermi integrals become smooth after x = t². For half-integer j the integrand is then even in t, and the trapezoidal rule converges rapidly. Its nearest poles satisfy t² = η + iπ, so for large η they lie about π/(2√η) from the real axis, and the step must be small compared with that distance. With a step of 0.05, F_−1/2, F_1/2 and F_3/2 agreed with direct quadrature to better than 10^−7 relative at η = −3, 2 and 12.

Close to flat band, S² is a small difference of larger terms. Its relative rounding error grows roughly as δ(kT/w)², where δ is machine precision, while the linear form has a relative error of order |w|/kT. The two balance near |w|/kT ~ δ^(1/3), a sensible place to switch formulas if bulk neutrality holds to machine precision. A relative error ε in N_c F_1/2(η) = N_D adds an error of order ε kT/|w|; for ε = 10^−7 this is 6 % in S² at |w|/kT = 6 × 10^−6, and the switch must move out to |w|/kT ~ √ε or beyond.

A direct solution provides a check that does not use the first integral. Integrate w'' = CN over the half-cell next to the surface, with h the first spacing:

(w_0 − w_1)/h + [w_0 − (V − V_fb)]/(ε_r d) + (h/2) C N(w_0) = 0.

Interior cells balance the two fluxes against the cell charge, and w = 0 is imposed deep in the bulk. Because N increases with w, the Newton matrix is a positive definite stiffness matrix plus a nonnegative diagonal. Each planar Newton step is tridiagonal and costs O(M) for M nodes; limiting updates to 0.5 eV guards against overshoot.

With 800 graded intervals over 100 nm, this solution was compared with the map at −2, −1, 0, 1 and 3 V without holes, and at 3 V with equilibrium holes. The largest difference in w_s was 0.002 meV. Thresholds found by scanning its bias also met the two field conditions within 1 mV for Φ = 3.9, 4.5 and 4.8 eV.

**Worked example**

Take T = 300 K, N_D = 10^18 cm^−3 = 0.001 nm^−3, d = 1 nm, Φ = 4.5 eV, χ = 4.07 eV, ε_r = 12.9 and m = 0.067 electron masses. Neutrality gives η = 1.620 and E_C = −0.042 eV, so the electron gas is degenerate. The flat-band bias is

V_fb = −0.042 + 4.07 − 4.50 = −0.472 V.

The screening length is λ = 5.70 nm. At flat band the fraction of a bias change appearing as band bending is 1/(1 + 12.9/5.70) = 0.307. The direct solution gives the same value.

At the conduction threshold,

S = 0.43/12.9 = 0.0333 V/nm = 0.333 MV/cm.

The surface is depleted, so F_3/2(η − w_C/kT) is negligible. Using N_c = N_D/F_1/2(η), the first integral reduces to

w_C = S²/(2C N_D) + kT F_3/2(η)/F_1/2(η).

With C = 18.095/12.9 = 1.403 V nm, the first term is 0.396 eV. The second, from the electron pressure at the depletion edge, supplies 0.036 eV. The sum is w_C = 0.432 eV, and V_C = −0.042 + 0.432 = 0.390 V. At fixed Φ and d, the first term varies as 1/N_D.

At the valence threshold,

S = (0.43 − 1.42)/12.9 = −0.0767 V/nm = −0.767 MV/cm.

Electrons accumulate, and the full first integral gives w_V = −0.314 eV. Then V_V = −1.462 − 0.314 = −1.775 V after rounding of the unrounded terms.

The stronger field produces the smaller bending. To see why, integrate zw'' by parts: ∫_0^∞ z w'' dz = w_s. Also ∫_0^∞ w'' dz = S. Therefore

w_s = S z̄, z̄ = ∫zN dz / ∫N dz.

The charge centroid z̄ is 0.432/0.0333 ≈ 13 nm in depletion and 0.314/0.0767 ≈ 4.1 nm in accumulation. Fixed donors can supply more charge only by widening the depleted region, whereas electrons can crowd towards the surface. In strong degenerate accumulation n ∝ |w|^(3/2), so S² ∝ |w|^(5/2) and |w_s| ∝ |S|^(4/5); in deep depletion, where the constant electron-pressure term is comparatively small, w_s is nearly proportional to S².

The correction recovers the input gap:

2.166 − (0.432 + 0.314) = 1.420 eV.

Here the thresholds came from the direct solution, so the recovery tests the map as well as the subtraction.

**Sensitivity to inputs**

Keep the same two thresholds and change one input at a time. Using d = 0.8 nm instead of 1 nm returns a gap of 1.310 eV, with r = −0.061 eV. Halving the assumed doping returns 1.330 eV, with r = −0.098 eV. Both errors assign too much bending to the sample.

Using Φ = 4.3 eV returns 1.504 eV, with r = 0.125 eV. This error raises V_fb by 0.2 V. It lowers the inferred w_C by 0.125 eV but w_V by only 0.042 eV, since accumulation screens a bias change more strongly. The difference, 0.084 eV, is the gap error. The residual warns of all three faults, but it is not itself the correction to the gap.

**Failure modes and their size**

*Inversion.* At 2 V the hole-free solution puts the surface valence edge 0.152 eV above the bulk Fermi level, with no hole charge counted; equilibrium holes hold the edge to 0.031 eV above it. At 3 V the hole-free bending is 2.417 eV, but equilibrium holes limit it to 1.599 eV. The hole-free surface fields, 0.67 MV/cm at 2 V and 0.82 MV/cm at 3 V, approach the breakdown fields of heavily doped GaAs, so field-assisted generation may itself supply holes and the hole-free branch is an upper bound on the bending there. A measurement with partial hole supply needs a generation and transport model. At the conduction threshold the surface valence edge is near −1.03 eV, so this ambiguity is absent.

*Finite tip radius.* A planar tip is a poor approximation when the depletion width, S/(C N_D) = 23.8 nm at the conduction threshold, is comparable with the tip radius. As an estimate, consider a paraboloid of radius R = 20 nm, treat the vacuum at each lateral distance ρ as a local parallel-plate gap d + ρ²/(2R), and solve the Poisson equation in the sample with axial symmetry. The thresholds become 0.109 V and −1.712 V, and the apparent gap falls to 1.821 eV. At these biases the planar map gives bendings of about 0.26 and −0.30 eV. The planar correction would then return 1.82 − 0.26 − 0.30 = 1.26 eV, which is about 0.16 eV too small. A three-dimensional map is needed for such a tip; solving the Laplace equation in the vacuum instead of using the local gap moves these thresholds by only 2 to 4 mV, to 0.107 V and −1.708 V.

*Tunnelling through the bent layer.* Electrons can enter the conduction band while the tip Fermi level is still an energy Δ_C below its surface edge. Similarly, valence electrons can leave when that level is Δ_V above the surface valence edge. Since |dz| = |dw/S(w)| along the profile, the WKB exponent is

B = 2 ∫ √(2m|w − w_t|)/ħ · |dw/S(w)|,

taken between w_s and the turning point w_t = w_s − Δ_C or w_s + Δ_V. The criterion B = 1, with the light-hole mass of 0.082 for the valence band, gives Δ_C = 0.062 eV and Δ_V = 0.096 eV. The thresholds move to 0.222 V and −1.654 V.

The conduction shift is larger than Δ_C because the earlier threshold also has a smaller field and less bending. Since V_C = E_C + w_C − Δ_C and V_V = E_V + w_V + Δ_V, the correct electrostatic map removes the bendings but leaves

E_corrected = E_g − Δ_C − Δ_V = 1.26 eV.

B = 1 still transmits 37 %, and a more sensitive detection criterion changes the result strongly. B = 3 moves the thresholds to 0.101 V and −1.567 V and leaves a corrected gap of about 1.15 eV. B = 5 moves them to 0.038 V and −1.521 V, an apparent gap of 1.56 eV and a corrected gap of about 1.08 eV. The current onset therefore needs a transport calculation if this error matters.

*Quantum confinement.* The semiclassical density is largest at the surface, whereas a hard wall forces the wavefunctions to zero there. A Schrödinger–Poisson solution at the same threshold field gives w_V = −0.434 eV. The field fixes the net sheet charge at 5.5 × 10^12 cm^−2, so w_s = S z̄ attributes the larger bending to a centroid moved from 4.1 to 5.7 nm. The valence threshold moves to about −1.90 V. The size of this shift depends on the boundary condition: matching ψ'/m to a 4.07 eV vacuum barrier instead of using a hard wall gives w_V ≈ −0.345 eV, a centroid of 4.5 nm and a threshold near −1.81 V. Confinement of valence states is not included.

*Conduction-band structure.* In the semiclassical model, a nonparabolic band E(1 + αE) = ħ²k²/(2m), with E measured from the band edge and α = 0.613 per eV, reduces the bending to −0.286 eV. Adding L valleys 0.29 eV above the band minimum, with density-of-states mass 0.56, gives −0.265 eV. More available states screen the same field with less bending. This opposes the confinement correction, but the two were not solved together and should not simply be added.

*Bulk many-body shifts.* Unscreened exchange at the band bottom is the Coulomb interaction C/k² integrated over the occupied sphere:

∫ d³k/(2π)³ C/k² = C k_F/(2π²), k_F = (3π²N_D)^(1/3).

For this filled zero-temperature sphere the conduction edge is lowered by 0.022 eV; the thermal occupation at 300 K reduces the shift by about a fifth. Correlation and the valence-band shift are omitted, so this is a scale for the uncertainty in the bulk gap rather than a complete band-gap renormalization.

*Threshold identification.* At negative bias the tip can receive electrons from filled conduction states before it reaches the valence edge. The valence threshold is an added current channel, not the first appearance of current. The detection limit and thermal smearing, with kT = 0.026 eV, also affect its apparent position. Image forces and current-induced departures from equilibrium remain outside the model.

**Relation to a real junction**

The material parameters are rough typical values for n-GaAs at room temperature, and the doping is a chosen round value. The tip work function, gap width and radius vary between junctions and should be treated as uncertain inputs. The mean donor spacing is 10 nm, so a depletion layer 24 nm wide contains few donors along its depth, and local bending can differ from the continuum result. The absence of surface charge is an idealization suited to a clean, well-ordered cleavage surface; steps, defects and adsorbates can add states in the gap. If such states pinned the surface completely, w_C and w_V would be equal and the whole 0.75 eV widening would disappear. Partial pinning requires a surface-charge term in the displacement condition, and the present correction, which omits that term, would then return a wrong gap.

The individual values, including the bias map, are in the numerical output.

Computed values

```
T = 300 K, kT = 0.02585 eV, eps_r = 12.9, K = 18.0951 V nm
E_g = 1.42 eV, chi = 4.07 eV, Phi = 4.5 eV, d = 1.0 nm
N_D = 1.00e+18 cm^-3, electron mass = 0.067 m_e
hole masses: DOS 0.53, light 0.082 m_e
N_c = 4.352e+17, N_v = 9.682e+18 cm^-3
bulk eta = 1.6199, E_C = -0.0419 eV, E_V = -1.4619 eV
flat-band bias = -0.4719 V
screening length = 5.704 nm
flat-band dw/dV: formula 0.3066, grid 0.3066
hole-free map: V (V), w_s, surface E_C, surface E_V (eV)
   -2.0  -0.3605  -0.4023  -1.8223
   -1.0  -0.1399  -0.1818  -1.6018
    0.0   0.1973   0.1555  -1.2645
    1.0   0.8539   0.8120  -0.6080
    2.0   1.6136   1.5718   0.1518
    3.0   2.4174   2.3756   0.9556
w_s at 3 V with equilibrium holes = 1.5991 eV
largest map-grid difference = 0.0019 meV
CB onset: S = 0.3333 MV/cm, w = 0.4320 eV, V = 0.3901 V
VB onset: S = -0.7674 MV/cm, w = -0.3135 eV, V = -1.7754 V
CB bending, depletion formula = 0.4320 eV
grid onsets: CB 0.3901 V, VB -1.7754 V
apparent gap = 2.1655 eV, widening = 0.7455 eV
gap corrected from grid onsets = 1.4200 eV
wrong input: corrected gap, CB consistency residual (eV)
  d = 0.8 nm: 1.3102, -0.0606
  Phi = 4.3 eV: 1.5036, 0.1254
  N_D = 5e17 cm^-3: 1.3297, -0.0983
depletion width at CB onset = 23.76 nm
mean donor spacing = 10.00 nm
net sheet density at VB onset = 5.471e+12 cm^-2
tip radius 20 nm: CB 0.109 V, VB -1.712 V
tip-radius apparent gap = 1.821 eV
layer tunnelling CB: offset 0.062 eV, V = 0.222 V
layer tunnelling VB: offset 0.096 eV, V = -1.654 V
apparent gap with layer tunnelling = 1.876 eV
Kane alpha = 0.613 /eV, w_V Kane = -0.2861 eV
L offset 0.29 eV, L DOS mass 0.56 m_e
w_V Kane and L valleys = -0.2650 eV
w_V Schroedinger-Poisson = -0.434 eV
lowest accumulation level = -0.169 eV
bulk exchange lowering of E_C = 0.0220 eV
CB-onset bending / E_g = 0.304
```
